# Why the Landau depolarization term needs the background permittivity: test program

```python
"""
Result under test: in a Landau model whose order parameter P is the soft-mode
polarization, the depolarizing field of a short-circuited film is
    E = -4 pi s P / (d + kappa_b s)          (atomic units),
with the BACKGROUND permittivity kappa_b. The measured permittivity
    kappa_f = kappa_b + 4 pi / f''(P_s)
already holds the soft-mode response; using it with the variable P counts that
response twice. It is right only with the fixed zero-field value P_s, weak field.
Symbols: d film thickness; s = 2 l / kappa_e, with l the Thomas-Fermi length and
kappa_e the permittivity of each electrode; f = a P^2/2 + b P^4/4, a < 0.
All work is in atomic units; printed values are in engineering units, except a.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize, minimize_scalar

pi = np.pi
bohr = const.physical_constants["Bohr radius"][0]
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
nm = 1e-9 / bohr
uC_cm2 = 1e-2 * bohr**2 / const.e
MV_cm = 1e8 / const.physical_constants["atomic unit of electric field"][0]
eV = 1.0 / hartree_eV
kelvin = const.k / const.e * eV


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def close(x, y, rel):
    return abs(x - y) <= rel * abs(y)


# Rough round inputs
P_s = 30 * uC_cm2
kappa_b, kappa_f = 10.0, 100.0
l_tf, kappa_e = 0.06 * nm, 4.0
s = 2 * l_tf / kappa_e
a = -2 * pi / (kappa_f - kappa_b)
b = -a / P_s**2
energy_scale = abs(a) * P_s**2


def quartic_slope(P):
    return a * P + b * P**3


def sextic_slope(P):
    x = P / P_s
    return abs(a) * P_s * (-0.2 * x - 0.8 * x**3 + x**5)


# Simulated small-signal measurement with ideal electrodes
def measured_permittivity(f_prime, kappa):
    step = 1e-4 * abs(a) * P_s
    D = []
    for E in (-step, step):
        P = brentq(lambda p: f_prime(p) - E, 0.8 * P_s, 1.2 * P_s,
                   xtol=1e-16)
        D.append(kappa * E + 4 * pi * P)
    return (D[1] - D[0]) / (2 * step)


kappa_measured = measured_permittivity(quartic_slope, kappa_b)
kappa_double = measured_permittivity(quartic_slope, kappa_f)
assert close(kappa_measured, kappa_f, 1e-5)
assert close(kappa_double, 2 * kappa_f - kappa_b, 1e-5)
kappa_sextic = measured_permittivity(sextic_slope, kappa_b)
assert close(kappa_sextic, kappa_b + 4 * pi / (2.4 * abs(a)), 1e-5)


# Uniform polar state, from the equation of state and the voltage condition
def polar_state(d, kappa, V=0.0):
    theta = s / (d + kappa * s)
    curvature = a + 4 * pi * theta
    if curvature >= 0 and V == 0:
        return 0.0, 0.0

    def field(P):
        return (V - 4 * pi * s * P) / (d + kappa * s)
    low = np.sqrt(max(-curvature, 0.0) / (3 * b))
    P = brentq(lambda p: quartic_slope(p) - field(p), low, 2 * P_s,
               xtol=1e-17, rtol=1e-14)
    return P, field(P)


# Poisson equation with Thomas-Fermi electrodes, P cos(kx) in the film
kappa_x = 100.0


def poisson_film(d, P, k=0.0):
    h = 0.0025 * nm
    n_film, n_metal = round(d / h), round(15 * l_tf / h)
    edges = n_film + 2 * n_metal
    in_film = np.zeros(edges, dtype=bool)
    in_film[n_metal:n_metal + n_film] = True
    kap = np.where(in_film, kappa_b, kappa_e)
    react = np.where(in_film, kappa_x * k**2,
                     kappa_e * (k**2 + 1 / l_tf**2))
    pol = np.where(in_film, P, 0.0)
    band = np.zeros((3, edges - 1))
    band[1] = (kap[1:] + kap[:-1]) / h + h * (react[1:] + react[:-1]) / 2
    band[0, 1:] = -kap[1:-1] / h
    band[2, :-1] = -kap[1:-1] / h
    inner = solve_banded((1, 1), band, -4 * pi * np.diff(pol))
    phi = np.concatenate(([0.0], inner, [0.0]))
    mean_field = (phi[n_metal] - phi[n_metal + n_film]) / d
    grad = np.diff(phi) / h
    phi_sq = (phi[1:]**2 + phi[:-1]**2) / 2
    energy = h * np.sum(kap * grad**2 + react * phi_sq) / (8 * pi)
    return mean_field, energy


def depol_factor(d, k):
    lam = 1 / (kappa_e * np.sqrt(k**2 + 1 / l_tf**2))
    q = k * np.sqrt(kappa_x / kappa_b)
    return (2 * lam / d) / (1 + lam * kappa_b * q / np.tanh(q * d / 2))


d_thin, d_mid, d_thick = 4 * nm, 10 * nm, 100 * nm
P_mid, E_mid = polar_state(d_mid, kappa_b)
E_grid, W_grid = poisson_film(d_mid, P_mid)
theta_mid = s / (d_mid + kappa_b * s)
assert close(E_grid, -4 * pi * theta_mid * P_mid, 2e-3)
assert close(W_grid, 2 * pi * theta_mid * P_mid**2 * d_mid, 2e-3)


# Same equilibrium when T is the total polarization and the background is 1
chi_b = (kappa_b - 1) / (4 * pi)


def total_energy(x):
    P, T = x * P_s
    f = a * P**2 / 2 + b * P**4 / 4
    return (f + (T - P)**2 / (2 * chi_b)
            + 2 * pi * s * T**2 / (d_mid + s)) / energy_scale


best = minimize(total_energy, [0.9, 0.9], method="BFGS",
                options={"gtol": 1e-7}).x * P_s
assert close(best[0], P_mid, 1e-4)
assert close((best[1] - best[0]) / chi_b, E_mid, 1e-3)


# Critical thickness from the joint curvature in (P, T)
def joint_determinant(d):
    hess = np.array([[a + 1 / chi_b, -1 / chi_b],
                     [-1 / chi_b, 1 / chi_b + 4 * pi * s / (d + s)]])
    return np.linalg.det(hess)


d_crit = brentq(joint_determinant, 1 * nm, 30 * nm)
d_crit_double = brentq(lambda d: a + 4 * pi * s / (d + kappa_f * s),
                       0.1 * nm, 30 * nm)
assert close(d_crit, s * (2 * kappa_f - 3 * kappa_b), 1e-8)
assert close(d_crit_double, s * (kappa_f - 2 * kappa_b), 1e-8)
assert d_crit_double < d_thin < d_crit


# Weak-field formula with fixed P_s, and its leading error
def linear_field(d):
    return -4 * pi * s * P_s / (d + kappa_f * s)


d_far = 1000 * nm
E_lin = linear_field(d_far)
error = polar_state(d_far, kappa_b)[1] - E_lin
predicted = (4 * pi * s / (d_far + kappa_f * s)
             * 3 * E_lin**2 / (8 * a**2 * P_s))
assert close(error, predicted, 0.03)

# Capacitance of the mid film from charge at two small voltages
dV = 1e-5 * eV
charge = []
for V in (-dV, dV):
    P, E = polar_state(d_mid, kappa_b, V)
    charge.append((kappa_b * E + 4 * pi * P) / (4 * pi))
kappa_apparent = 4 * pi * d_mid * (charge[1] - charge[0]) / (2 * dV)
kappa_local = kappa_b + 4 * pi / (a + 3 * b * P_mid**2)
assert close(kappa_apparent, d_mid / (d_mid / kappa_local + s), 1e-4)

# Stripe domains: stiffness of P cos(kx) in units of |a|
xi = 0.2 * nm


def stripe_cost(k, d):
    return (xi * k)**2 + 4 * pi * depol_factor(d, k) / abs(a)


def softest_stripe(d):
    r = minimize_scalar(stripe_cost, bounds=(0.01 / nm, 8 / nm), args=(d,),
                        method="bounded", options={"xatol": 1e-7})
    return r.x, r.fun


k_thin, cost_thin = softest_stripe(d_thin)
k_mid, cost_mid = softest_stripe(d_mid)
for d, k in ((d_thin, k_thin), (d_mid, k_mid)):
    E_k = poisson_film(d, P_s, k)[0]
    assert close(E_k, -4 * pi * P_s * depol_factor(d, k), 3e-3)
assert cost_thin < 1 < 4 * pi * s / (d_thin + kappa_b * s) / abs(a)
ripple_stiffness = (a + 3 * b * P_mid**2) / abs(a) + cost_mid
assert ripple_stiffness > 0

wave = np.cos(2 * pi * np.arange(64) / 64)


def stripe_energy(amplitude):
    p = amplitude * wave
    return np.mean((cost_mid - 1) * p**2 / 2 + p**4 / 4)


g_stripe = minimize_scalar(stripe_energy, bounds=(0, 2),
                           method="bounded").fun * energy_scale
assert close(g_stripe, -(1 - cost_mid)**2 / 6 * energy_scale, 1e-5)
g_uniform = (a * P_mid**2 / 2 + b * P_mid**4 / 4
             + 2 * pi * theta_mid * P_mid**2)

# Sizes of other neglected effects
T_room, T_hot, T_curie = 300.0, 358.0, 700.0
a_hot = a * (T_curie - T_hot) / (T_curie - T_room)
d_crit_hot = s * (4 * pi / abs(a_hot) - kappa_b)
d_crit_kb5 = s * (2 * kappa_f - 3 * 5.0)
drop = abs(E_mid) * d_mid
fermi, barrier, breakdown = 2 * eV, 1 * eV, 3 * MV_cm
x_lin = (drop / 2) / fermi


def band_integral(x):
    return (2 / 3) * (0.4 * ((1 + x)**2.5 - 1) - x) - x_lin**2 / 2


x_plus = brentq(band_integral, 1e-6, 2)
x_minus = brentq(band_integral, -0.95, -1e-6)
screening_change = (x_plus - x_minus) / (2 * x_lin) - 1
tunnel = np.exp(-2 * d_thin * np.sqrt(2 * barrier))
kT = T_room * kelvin
carriers = 2 * (kT / (2 * pi))**1.5 * np.exp(-(barrier - drop / 2) / kT)
xi_long = xi * np.sqrt(abs(a) * kappa_b / (4 * pi))

print("INPUTS (rough round values)")
show("zero-field polarization P_s", P_s / uC_cm2, "uC/cm2")
show("background permittivity kappa_b", kappa_b)
show("intrinsic measured permittivity kappa_f", kappa_f)
show("Thomas-Fermi length l", l_tf / nm, "nm")
show("electrode permittivity kappa_e", kappa_e)
show("total screening length s", s / nm, "nm")
show("Landau coefficient a", a, "atomic units")
show("intrinsic coercive field",
     2 * abs(a) * P_s / (3 * np.sqrt(3)) / MV_cm, "MV/cm")
print("SIMULATED MEASUREMENT")
show("permittivity, background kappa_b", kappa_measured)
show("permittivity, kappa_f put in as background", kappa_double)
show("permittivity, sextic energy, kappa_b", kappa_sextic)
print("CRITICAL THICKNESS, UNIFORM STATE")
show("correct", d_crit / nm, "nm")
show("double-counted", d_crit_double / nm, "nm")
print("FILMS: P in uC/cm2, E in MV/cm")
for d in (d_thin, d_mid, d_thick):
    P1, E1 = polar_state(d, kappa_b)
    P2, E2 = polar_state(d, kappa_f)
    print(f"d = {d/nm:.0f} nm: correct P {P1/uC_cm2:.2f}, E {E1/MV_cm:.4f};"
          f" double-counted P {P2/uC_cm2:.2f}, E {E2/MV_cm:.4f};"
          f" linear with P_s E {linear_field(d)/MV_cm:.4f}")
show("10 nm field from the Poisson grid", E_grid / MV_cm, "MV/cm")
show("10 nm local permittivity", kappa_local)
show("10 nm apparent permittivity", kappa_apparent)
print("NEGLECTED EFFECTS")
show("assumed gradient length", xi / nm, "nm")
show("assumed in-plane permittivity", kappa_x)
show("4 nm uniform cost / |a|",
     4 * pi * s / (d_thin + kappa_b * s) / abs(a))
show("4 nm softest stripe cost / |a|, P uniform in depth", cost_thin)
show("4 nm period of that stripe", 2 * pi / k_thin / nm, "nm")
show("10 nm uniform energy", g_uniform / eV * nm**3, "eV/nm3")
show("10 nm stripe trial energy", g_stripe / eV * nm**3, "eV/nm3")
show("10 nm poled-state stiffness / |a|, ripple uniform in depth", ripple_stiffness)
show("assumed Curie temperature", T_curie, "K")
show("temperature of the inputs", T_room, "K")
show("hot temperature of use", T_hot, "K")
show("critical thickness when hot", d_crit_hot / nm, "nm")
show("critical thickness, kappa_b = 5, same kappa_f", d_crit_kb5 / nm, "nm")
show("10 nm potential drop across film", drop / eV, "eV")
show("assumed electrode Fermi energy", fermi / eV, "eV")
show("nonlinear change of s", 100 * screening_change, "percent", 2)
show("assumed breakdown field", breakdown / MV_cm, "MV/cm")
show("10 nm field / breakdown field", abs(E_mid) / breakdown, "", 2)
show("assumed electron barrier", barrier / eV, "eV")
show("4 nm tunnelling factor, free-electron mass", tunnel, "", 2)
show("10 nm thermal sheet charge, upper estimate",
     carriers * d_mid / uC_cm2, "uC/cm2", 2)
show("surface variation length of P, if xi also holds along P", xi_long / nm, "nm", 2)
print("done: every assertion held")
```

Output:

```
INPUTS (rough round values)
zero-field polarization P_s: 30 uC/cm2
background permittivity kappa_b: 10
intrinsic measured permittivity kappa_f: 100
Thomas-Fermi length l: 0.06 nm
electrode permittivity kappa_e: 4
total screening length s: 0.03 nm
Landau coefficient a: -0.06981 atomic units
intrinsic coercive field: 0.7245 MV/cm
SIMULATED MEASUREMENT
permittivity, background kappa_b: 100
permittivity, kappa_f put in as background: 190
permittivity, sextic energy, kappa_b: 85
CRITICAL THICKNESS, UNIFORM STATE
correct: 5.1 nm
double-counted: 2.4 nm
FILMS: P in uC/cm2, E in MV/cm
d = 4 nm: correct P 0.00, E 0.0000; double-counted P 14.34, E -0.6942; linear with P_s E -1.4521
d = 10 nm: correct P 20.69, E -0.6807; double-counted P 22.94, E -0.5978; linear with P_s E -0.7819
d = 100 nm: correct P 29.18, E -0.0986; double-counted P 29.20, E -0.0961; linear with P_s E -0.0987
10 nm field from the Poisson grid: -0.6805 MV/cm
10 nm local permittivity: 431.4
10 nm apparent permittivity: 188
NEGLECTED EFFECTS
assumed gradient length: 0.2 nm
assumed in-plane permittivity: 100
4 nm uniform cost / |a|: 1.256
4 nm softest stripe cost / |a|, P uniform in depth: 0.8499
4 nm period of that stripe: 3.047 nm
10 nm uniform energy: -0.01994 eV/nm3
10 nm stripe trial energy: -0.02108 eV/nm3
10 nm poled-state stiffness / |a|, ripple uniform in depth: 0.8281
assumed Curie temperature: 700 K
temperature of the inputs: 300 K
hot temperature of use: 358 K
critical thickness when hot: 6.016 nm
critical thickness, kappa_b = 5, same kappa_f: 5.55 nm
10 nm potential drop across film: 0.6807 eV
assumed electrode Fermi energy: 2 eV
nonlinear change of s: 0.081 percent
assumed breakdown field: 3 MV/cm
10 nm field / breakdown field: 0.23
assumed electron barrier: 1 eV
4 nm tunnelling factor, free-electron mass: 1.6e-18
10 nm thermal sheet charge, upper estimate: 3.3e-11 uC/cm2
surface variation length of P, if xi also holds along P: 0.047 nm
done: every assertion held
```
